**Isolated Drude spheres with a negative imaginary terahertz conductivity**

For time dependence \(e^{-i\omega t}\), the program studies \(\Delta\sigma=W\,i\omega/(\omega^2-\omega_0^2+i\omega/\tau)\), the conductivity of a sphere composite with carriers minus that without them. Here \(\tau\) is the scattering time, \(\omega_0\) the plasmon frequency and \(W\) the spectral weight set by carrier density, filling and permittivities. A finite-element solution of the coated-sphere potential is compared with this formula, and assertions cover the spectrum, the sign change, the peak, the square-root density law and the independence of \(\tau\). Further assertions cover the identity with a Drude–Smith spectrum at \(c=-1\) when \(\omega_0\tau=1/2\). A simulation with velocity-randomising collisions asserts that the depolarisation field drives the reverse current while collisions oppose it. For the silicon example the output puts the sign change at 1.37 THz, with \(\operatorname{Im}\Delta\sigma=-4.4\) S/m at 1 THz although the local Drude value is \(+491\) S/m. It also prints estimated shifts from depletion, finite size, energy-dependent scattering and particle shape; clustering is not modelled.

## Numerical check

```python
"""
Result under test (time factor exp(-i w t), Drude has Im sigma > 0):
isolated spheres of a Drude conductor in an insulating host, with a radius small
compared with the wavelength and the skin depth inside them, have the carrier
conductivity
  dsigma = f (eh/D)^2 eps0 wp^2 * i w / (w^2 - w0^2 + i w/tau),
  w0^2 = N wp^2/D,  N = (1-f)/3,  D = (1-N) eh + N eb,
so Im dsigma < 0 below w0 without any backscattering.
f: volume fraction; eh, eb: permittivities of host and carrier-free sphere;
wp^2 = n e^2/(eps0 m); tau: scattering time; n: carrier density.
dsigma is the composite with carriers minus the same composite without them.
Frequencies are in Hz and all other quantities in SI inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.special import (gamma as gamma_function, roots_genlaguerre,
                           spherical_jn, spherical_yn)

e, eps0, kB = const.e, const.epsilon_0, const.k
THz, ps, um = 1e12, 1e-12, 1e-6

# ---- example inputs: rough typical values for n-type silicon powder ----
density = 1e23              # m^-3
tau = 0.1 * ps
radius = 3 * um
fill = 0.05
eps_b, eps_h = 11.7, 2.3
temperature = 300.0
mass_t, mass_l = 0.19, 0.92  # valley masses / electron mass
band_bending = 0.5           # V, for the depletion estimate
mass_ratio = 3 / (2 / mass_t + 1 / mass_l)
mass = mass_ratio * const.m_e


def plasma_sq(n):
    return n * e**2 / (eps0 * mass)


def chi_drude(freq, n, t):
    w = 2 * np.pi * freq
    return -plasma_sq(n) / (w**2 + 1j * w / t)


def layered_sphere(radii, eps_layers, cells=800):
    """Effective permittivity of a layered sphere with outer radius 1.
    Finite elements for the dipole potential phi(r) cos(theta)."""
    edges = [0.0] + list(radii)
    nodes = np.concatenate([np.linspace(edges[i], edges[i + 1], cells + 1)[:-1]
                            for i in range(len(radii))] + [[edges[-1]]])
    eps = np.repeat(np.array(eps_layers, complex), cells)
    r0, r1 = nodes[:-1], nodes[1:]
    h = r1 - r0
    stiff = eps * (r1**3 - r0**3) / (3 * h**2)
    same = stiff + eps * 2 * h / 3
    cross = -stiff + eps * h / 3
    diag = np.zeros(len(nodes), complex)
    diag[:-1] += same
    diag[1:] += same
    inner = len(nodes) - 2
    bands = np.zeros((3, inner), complex)
    bands[1] = diag[1:-1]
    bands[0, 1:] = cross[1:-1]
    bands[2, :-1] = cross[1:-1]
    rhs = np.zeros(inner, complex)
    rhs[-1] = -cross[-1]
    phi = solve_banded((1, 1), bands, rhs)
    return diag[-1] + cross[-1] * phi[-1]


def sigma_from_eps(freq, delta_eps):
    return -1j * 2 * np.pi * freq * eps0 * delta_eps


def sigma_numeric(freq, n=density, t=tau):
    radii = [fill**(1 / 3), 1.0]
    doped = layered_sphere(radii, [eps_b + chi_drude(freq, n, t), eps_h])
    bare = layered_sphere(radii, [eps_b, eps_h])
    return sigma_from_eps(freq, doped - bare)


N_dep = (1 - fill) / 3
D_mix = (1 - N_dep) * eps_h + N_dep * eps_b
field_factor = eps_h / D_mix


def resonance(n, depol=N_dep):
    mix = (1 - depol) * eps_h + depol * eps_b
    return np.sqrt(depol * plasma_sq(n) / mix) / (2 * np.pi)


def sigma_formula(freq, n=density, t=tau):
    w, w0 = 2 * np.pi * freq, 2 * np.pi * resonance(n)
    weight = fill * field_factor**2 * eps0 * plasma_sq(n)
    return weight * 1j * w / (w**2 - w0**2 + 1j * w / t)


def drude_smith(freq, sigma_s, t_s, c):
    z = 1 - 2j * np.pi * freq * t_s
    return sigma_s / z * (1 + c / z)


def crossing(function, guess, low=0.5, high=1.6):
    return brentq(lambda q: function(q * guess).imag, low, high) * guess


f0 = resonance(density)

# ---- spectrum, sign, crossing and peak from the potential problem ----
grid = np.linspace(0.1, 3.0, 30) * THz
numeric = np.array([sigma_numeric(q) for q in grid])
formula = sigma_formula(grid)
spectrum_error = np.max(abs(numeric - formula)) / np.max(abs(formula))
assert spectrum_error < 1e-3
assert np.all(numeric.imag[grid < 0.99 * f0] < 0)
assert np.all(numeric.imag[grid > 1.01 * f0] > 0)
f_cross = crossing(sigma_numeric, f0)
assert abs(f_cross / f0 - 1) < 1e-3
peak = minimize_scalar(lambda q: -sigma_numeric(q * f0).real,
                       bounds=(0.5, 1.6), method="bounded").x * f0
assert abs(peak / f0 - 1) < 2e-3

# ---- crossing: square-root density law, no dependence on tau ----
f_cross_4n = crossing(lambda q: sigma_numeric(q, n=4 * density), 2 * f0)
assert abs(f_cross_4n / f_cross - 2) < 2e-3
cross_tau = [crossing(lambda q: sigma_numeric(q, t=s * tau), f0)
             for s in (0.5, 2.0)]
assert max(abs(np.array(cross_tau) / f_cross - 1)) < 1e-3

# ---- exact Drude-Smith look-alike at w0 tau = 1/2 ----
n_match = density * (0.5 / (2 * np.pi * f0 * tau))**2
weight_match = fill * field_factor**2 * eps0 * plasma_sq(n_match)
smith = drude_smith(grid, weight_match * 2 * tau, 2 * tau, -1.0)
plasmon = np.array([sigma_numeric(q, n=n_match) for q in grid])
match_error = np.max(abs(smith - plasmon)) / np.max(abs(smith))
assert match_error < 1e-3
wide = np.geomspace(1e-3, 30, 400) * THz
assert np.all(drude_smith(wide, 1, tau, -0.49).imag > 0)
assert np.any(drude_smith(wide, 1, tau, -0.51).imag < 0)

# ---- what a Drude-Smith fit would report for the example ----
band = np.linspace(0.2, 1.2, 41) * THz
target = np.array([sigma_numeric(q) for q in band])
scale = np.max(abs(target))


def fit_residual(p):
    miss = drude_smith(band, p[0] * scale, p[1] * ps, p[2]) - target
    return np.concatenate([miss.real, miss.imag]) / scale


fit = least_squares(fit_residual, [2.0, 0.15, -0.9],
                    bounds=([0.01, 0.005, -1.0], [100, 5, 0.0]))
fit_error = np.sqrt(np.sum(fit.fun**2) * scale**2 / np.sum(abs(target)**2))
assert fit.success and fit.x[2] < -0.8

# ---- connected conductor: doped silicon matrix with insulating holes ----
f_control = 0.5 * THz
hole_radii = [0.5**(1 / 3), 1.0]
connected = sigma_from_eps(
    f_control,
    layered_sphere(hole_radii, [eps_h, eps_b + chi_drude(f_control, density, tau)])
    - layered_sphere(hole_radii, [eps_h, eps_b]))
assert connected.imag > 0 and sigma_numeric(f_control).imag < 0


# ---- carriers with velocity-randomising collisions, time in units of tau ----
def kicked_carriers(w0_tau, seed, count=200000, dt=0.02, steps=400):
    """Mean velocity after a unit kick, with the impulse of the collisions
    and of the depolarisation field in every step."""
    rng = np.random.default_rng(seed)
    v = rng.normal(size=count)
    v += 1 - v.mean()
    shift, hit_chance = 0.0, 1 - np.exp(-dt)
    mean_v, hit_impulse, field_impulse = [1.0], [], []
    for _ in range(steps):
        first = -w0_tau**2 * shift * dt / 2
        v += first
        shift += v.mean() * dt
        second = -w0_tau**2 * shift * dt / 2
        v += second
        before = v.mean()
        hit = rng.random(count) < hit_chance
        v[hit] = rng.normal(size=np.count_nonzero(hit))
        mean_v.append(v.mean())
        hit_impulse.append(mean_v[-1] - before)
        field_impulse.append(first + second)
    return (np.arange(steps + 1) * dt, np.array(mean_v),
            np.array(hit_impulse), np.array(field_impulse))


time, mean_v, hit_impulse, field_impulse = kicked_carriers(0.5, 1)
kernel = np.exp(-time / 2) * (1 - time / 2)
# tolerance: sampling noise near 0.003 per point plus the time-step error
carrier_error = np.max(abs(mean_v - kernel))
assert carrier_error < 0.02
window = (time[:-1] >= 2) & (time[:-1] < 4)
hit_sum, field_sum = hit_impulse[window].sum(), field_impulse[window].sum()
assert mean_v.min() < -0.1 and hit_sum > 0.1 and field_sum < -0.2
free_v = kicked_carriers(0.0, 2)[1]
assert free_v.min() > -0.02
assert np.max(abs(free_v - np.exp(-time))) < 0.02

# ---- neglected effect: surface depletion ----
depletion = np.sqrt(2 * eps0 * eps_b * band_bending / (e * density))
outer = fill**(1 / 3)
shell_radii = [outer * (1 - depletion / radius), outer, 1.0]


def sigma_depleted(freq):
    core = eps_b + chi_drude(freq, density, tau)
    return sigma_from_eps(freq, layered_sphere(shell_radii, [core, eps_b, eps_h])
                          - layered_sphere(shell_radii, [eps_b, eps_b, eps_h]))


f_depleted = crossing(sigma_depleted, f0)

# ---- neglected effect: finite size, from full Mie forward scattering ----


def mie_response(freq, eps_sphere, r):
    x = 2 * np.pi * freq * np.sqrt(eps_h) * r / const.c
    m = np.sqrt(complex(eps_sphere) / eps_h)
    total = 0
    for order in (1, 2, 3):
        j = spherical_jn(order, x)
        dj = spherical_jn(order, x, derivative=True)
        hank = j + 1j * spherical_yn(order, x)
        dhank = dj + 1j * spherical_yn(order, x, derivative=True)
        jm = spherical_jn(order, m * x)
        djm = spherical_jn(order, m * x, derivative=True)
        psi, dpsi = x * j, j + x * dj
        xi, dxi = x * hank, hank + x * dhank
        psim, dpsim = m * x * jm, jm + m * x * djm
        a = (m * psim * dpsi - psi * dpsim) / (m * psim * dxi - xi * dpsim)
        b = (psim * dpsi - m * psi * dpsim) / (psim * dxi - m * xi * dpsim)
        total += (2 * order + 1) / 2 * (a + b)
    return 1j * total / x**3


def sigma_mie(freq, r):
    change = (mie_response(freq, eps_b + chi_drude(freq, density, tau), r)
              - mie_response(freq, eps_b, r))
    return sigma_from_eps(freq, change)


f_dilute = resonance(density, 1 / 3)
f_small = crossing(lambda q: sigma_mie(q, 0.1 * um), f_dilute)
assert abs(f_small / f_dilute - 1) < 2e-3
f_mie = crossing(lambda q: sigma_mie(q, radius), f_dilute)

# ---- neglected effect: scattering time falling as energy^(-1/2) ----
x_energy, w_energy = roots_genlaguerre(60, 1.5)
tau_scale = tau * gamma_function(2.5) / gamma_function(2.0)


def sigma_energy(freq):
    w = 2 * np.pi * freq
    t = tau_scale / np.sqrt(x_energy)
    mean = np.sum(w_energy * t / (1 - 1j * w * t)) / np.sum(w_energy)
    sphere = eps_b + 1j * plasma_sq(density) * mean / w
    radii = [outer, 1.0]
    return sigma_from_eps(freq, layered_sphere(radii, [sphere, eps_h])
                          - layered_sphere(radii, [eps_b, eps_h]))


f_energy = crossing(sigma_energy, f0, low=0.3)


# ---- neglected effect: elongated particles with axis ratio 2 ----
def depolarisation(axis, axes):
    def integrand(s):
        return 1 / ((s + axis**2) * np.sqrt(np.prod([s + q**2 for q in axes])))
    return np.prod(axes) / 2 * quad(integrand, 0, np.inf)[0]


L_long = depolarisation(2.0, [2.0, 1.0, 1.0])
L_short = depolarisation(1.0, [2.0, 1.0, 1.0])
assert abs(L_long + 2 * L_short - 1) < 1e-6

# ---- length scales and degeneracy ----
debye = np.sqrt(eps0 * eps_b * kB * temperature / (density * e**2))
free_path = np.sqrt(3 * kB * temperature / mass) * tau
mass_dos = 6**(2 / 3) * (mass_l * mass_t**2)**(1 / 3) * const.m_e
band_density = 2 * (2 * np.pi * mass_dos * kB * temperature / const.h**2)**1.5
sigma_dc = density * e**2 * tau / mass


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("carrier density", density * 1e-6, "cm^-3")
show("scattering time", tau / ps, "ps")
show("sphere radius", radius / um, "um")
show("volume fraction", fill)
show("permittivity of silicon", eps_b)
show("permittivity of host", eps_h)
show("temperature", temperature, "K")
show("transverse valley mass", mass_t, "m_e")
show("longitudinal valley mass", mass_l, "m_e")
show("conductivity mass", mass_ratio, "m_e")
show("mobility", e * tau / mass * 1e4, "cm2/Vs")
show("dc conductivity inside silicon", sigma_dc, "S/m")
show("bare plasma frequency wp/2pi", np.sqrt(plasma_sq(density)) / 2 / np.pi / THz, "THz")
show("N", N_dep)
show("D", D_mix)
show("field factor eh/D", field_factor)
show("plasmon frequency, formula", f0 / THz, "THz", 5)
show("zero crossing, potential solver", f_cross / THz, "THz", 5)
show("peak of Re, potential solver", peak / THz, "THz")
show("w0 tau", 2 * np.pi * f0 * tau)
show("largest spectrum error / peak", spectrum_error, "", 2)
for q in (0.5, 1.0, 2.0):
    s = sigma_numeric(q * THz)
    local = sigma_dc / (1 - 2j * np.pi * q * THz * tau)
    print(f"{q} THz composite Re, Im: {s.real:.3f}, {s.imag:.3f} S/m")
    print(f"{q} THz inside silicon Re, Im: {local.real:.0f}, {local.imag:.0f} S/m")
show("crossing at 4 times the density", f_cross_4n / THz, "THz")
show("crossing at half tau", cross_tau[0] / THz, "THz")
show("crossing at double tau", cross_tau[1] / THz, "THz")
show("density of exact Drude-Smith match", n_match * 1e-6, "cm^-3")
show("Drude-Smith time at match", 2 * tau / ps, "ps")
show("match error / peak", match_error, "", 2)
show("fit 0.2-1.2 THz: apparent c", fit.x[2])
show("fit: apparent scattering time", fit.x[1] / 1.0, "ps")
show("fit: relative rms misfit", fit_error, "", 3)
show("connected matrix, 0.5 THz, Im", connected.imag, "S/m")
show("kicked carriers: lowest mean velocity / kick", mean_v.min(), "", 3)
show("kernel: lowest value", kernel.min(), "", 3)
show("largest carrier-kernel difference", carrier_error, "", 2)
show("collision impulse, t = 2 to 4 tau", hit_sum, "kick", 3)
show("field impulse, t = 2 to 4 tau", field_sum, "kick", 3)
show("no field: lowest mean velocity / kick", free_v.min(), "", 2)
show("assumed surface band bending", band_bending, "V")
show("depletion width", depletion * 1e9, "nm", 3)
show("crossing with depletion", f_depleted / THz, "THz")
show("dilute crossing, quasi-static", f_dilute / THz, "THz")
show("dilute crossing, Mie at full radius", f_mie / THz, "THz")
show("crossing, energy-dependent tau", f_energy / THz, "THz")
show("axis ratio 2: L long axis", L_long)
show("axis ratio 2: L short axis", L_short)
show("axis ratio 2: long-axis plasmon", resonance(density, L_long) / THz, "THz")
show("axis ratio 2: short-axis plasmon", resonance(density, L_short) / THz, "THz")
show("Debye length", debye * 1e9, "nm", 3)
show("thermal mean free path", free_path * 1e9, "nm", 3)
show("density / band density of states", density / band_density, "", 2)
print("done: every assertion held")
```

Output:

```
carrier density: 1e+17 cm^-3
scattering time: 0.1 ps
sphere radius: 3 um
volume fraction: 0.05
permittivity of silicon: 11.7
permittivity of host: 2.3
temperature: 300 K
transverse valley mass: 0.19 m_e
longitudinal valley mass: 0.92 m_e
conductivity mass: 0.2583 m_e
mobility: 680.9 cm2/Vs
dc conductivity inside silicon: 1091 S/m
bare plasma frequency wp/2pi: 5.586 THz
N: 0.3167
D: 5.277
field factor eh/D: 0.4359
plasmon frequency, formula: 1.3685 THz
zero crossing, potential solver: 1.3685 THz
peak of Re, potential solver: 1.369 THz
w0 tau: 0.8599
largest spectrum error / peak: 1.2e-06
0.5 THz composite Re, Im: 2.009, -4.096 S/m
0.5 THz inside silicon Re, Im: 993, 312 S/m
1.0 THz composite Re, Im: 7.967, -4.369 S/m
1.0 THz inside silicon Re, Im: 782, 491 S/m
2.0 THz composite Re, Im: 7.164, 4.787 S/m
2.0 THz inside silicon Re, Im: 423, 531 S/m
crossing at 4 times the density: 2.737 THz
crossing at half tau: 1.369 THz
crossing at double tau: 1.369 THz
density of exact Drude-Smith match: 3.381e+16 cm^-3
Drude-Smith time at match: 0.2 ps
match error / peak: 1.1e-06
fit 0.2-1.2 THz: apparent c: -1
fit: apparent scattering time: 0.0909 ps
fit: relative rms misfit: 0.115
connected matrix, 0.5 THz, Im: 123 S/m
kicked carriers: lowest mean velocity / kick: -0.134
kernel: lowest value: -0.135
largest carrier-kernel difference: 0.004
collision impulse, t = 2 to 4 tau: 0.2 kick
field impulse, t = 2 to 4 tau: -0.331 kick
no field: lowest mean velocity / kick: 0.0014
assumed surface band bending: 0.5 V
depletion width: 80.4 nm
crossing with depletion: 1.34 THz
dilute crossing, quasi-static: 1.384 THz
dilute crossing, Mie at full radius: 1.375 THz
crossing, energy-dependent tau: 1.323 THz
axis ratio 2: L long axis: 0.1736
axis ratio 2: L short axis: 0.4132
axis ratio 2: long-axis plasmon: 1.174 THz
axis ratio 2: short-axis plasmon: 1.444 THz
Debye length: 12.9 nm
thermal mean free path: 23 nm
density / band density of states: 0.0036
done: every assertion held
```
